**Linear and nonlinear bow of a 300 mm silicon wafer under a film force**

The program examines the force \(f_h=Mh^3/(3R^2)\) at which linear theory predicts a bow equal to the wafer thickness \(h\), with \(M\) the biaxial modulus and \(R\) the wafer radius. It asserts Stoney's relation and the interface stress \(-4f/h\) against a two-layer force and moment balance. It solves the Föppl–von Kármán problem with polynomial shapes and asserts the first-order coefficients for bow, mean curvature and centre curvature. It also asserts the uniform-curvature law for isotropic and cubic plates, the isotropic instability force at uniform curvature, the gravity sag, and the stability of the round bowl at \(f_h\) against the even polynomial shapes used. The output gives \(f_h\approx1246\) N/m, where the linear bow is 21 % larger than the nonlinear one. Bow errors of 1, 5 and 10 % are reached near 228, 530 and 785 N/m. For a 4 µm aluminium film at 150 MPa, the linear bow is 373 µm and the nonlinear bow 351 µm.

## Verification by program

```python
# Result under test: a film force f on a free round wafer gives, in linear plate
# theory, a bow equal to the thickness h at f_h = M h^3 / (3 R^2). Beyond linear
# theory f/f_h = b (1 + c b^2) + ..., c = (1-nu)(17+5nu)/48, so linear theory is
# already visibly wrong at f_h.
# Symbols: M biaxial modulus, R wafer radius, b = bow/h, nu = 1 - E/M with E the
# harmonic mean of Young's modulus over in-plane directions, phi = f/f_h.
# The reference is a Foppl-von Karman energy made stationary over polynomials.
# Scaled variables: position/R, deflection/h, energy per area/(M h^5/R^4).
from math import perm
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

# ---------- inputs (material data are rough typical values) ----------
h, R = 775e-6, 0.150
C11, C12, C44 = 166e9, 64e9, 80e9          # silicon stiffnesses, Pa
rho_si, alpha_si = 2330.0, 2.6e-6
film_h, film_stress = 4e-6, 150e6          # thick aluminium metallization
E_al, nu_al, alpha_al = 70e9, 0.35, 23e-6
flow_stress_al, delta_T = 200e6, 10.0

# plane-stress stiffness of a (001) plate; biaxial modulus from equal strains
Q11, Q12 = C11 - C12**2 / C11, C12 - C12**2 / C11
M = Q11 + Q12
q_cubic = np.array([[Q11, Q12, 0], [Q12, Q11, 0], [0, 0, C44]]) / M
compliance = np.linalg.inv(q_cubic * M)
angles = 2 * np.pi * np.arange(64) / 64
direction = np.array([np.cos(angles)**2, np.sin(angles)**2,
                      np.cos(angles) * np.sin(angles)])
inverse_young = np.einsum('at,ab,bt->t', direction, compliance, direction)
E_mean = 1 / inverse_young.mean()
nu = 1 - E_mean / M
q_iso = np.array([[1, nu, 0], [nu, 1, 0], [0, 0, (1 - nu) / 2]]) / (1 + nu)


def table(x, y, monomials, i, j):
    """Derivative d^(i+j)/dx^i dy^j of each monomial x^p y^q at the points."""
    return np.column_stack([
        perm(p, i) * perm(q, j) * x**max(p - i, 0) * y**max(q - j, 0)
        for p, q in monomials])


def build_plate(stiffness, degree):
    """Energy tensors for deflections of even degree 2..degree."""
    s, ws = np.polynomial.legendre.leggauss(10)
    s, ws = (s + 1) / 2, ws / 2
    t = 2 * np.pi * (np.arange(32) + 0.5) / 32
    x = np.outer(np.sqrt(s), np.cos(t)).ravel()
    y = np.outer(np.sqrt(s), np.sin(t)).ravel()
    weight = np.repeat(ws, 32) / 32
    root = np.linalg.cholesky(stiffness).T

    def energy_rows(xx, yy, xy):
        tail = xx.shape[1:]
        stack = np.stack([xx, yy, xy]).reshape(3, len(x), -1)
        out = np.einsum('ab,bpn->apn', root, stack)
        out = out * np.sqrt(weight)[None, :, None]
        return out.reshape((3 * len(x),) + tail)

    mono_w = [(p, d - p) for d in range(2, degree + 1, 2) for p in range(d + 1)]
    wxx, wyy, wxy = (table(x, y, mono_w, *k) for k in ((2, 0), (0, 2), (1, 1)))
    bend_rows = energy_rows(wxx, wyy, 2 * wxy)
    triangle = np.linalg.qr(bend_rows)[1]
    change = np.linalg.inv(triangle)                     # well-conditioned basis
    bend_rows = bend_rows @ change
    gx = table(x, y, mono_w, 1, 0) @ change
    gy = table(x, y, mono_w, 0, 1) @ change

    # shapes unchanged by x -> -x, y -> -y and x <-> y: the symmetric bowl
    columns = []
    for p, q in mono_w:
        if p % 2 == 0 and p >= q:
            columns.append([float(m in ((p, q), (q, p))) for m in mono_w])
    bowl = np.linalg.qr(triangle @ np.array(columns).T)[0]

    # in-plane displacements relax the stretching: project their strains out
    mono_u = [(p, d - p) for d in range(1, 2 * degree, 2) for p in range(d + 1)]
    ux, uy = table(x, y, mono_u, 1, 0), table(x, y, mono_u, 0, 1)
    zero = np.zeros_like(ux)
    strain = energy_rows(np.hstack([ux, zero]), np.hstack([zero, uy]),
                         np.hstack([uy, ux]))
    left, sv, _ = np.linalg.svd(strain, full_matrices=False)
    left = left[:, sv > 1e-11 * sv[0]]
    cross = np.einsum('pi,pj->pij', gx, gy)
    stretch = energy_rows(np.einsum('pi,pj->pij', gx, gx),
                          np.einsum('pi,pj->pij', gy, gy),
                          cross + cross.transpose(0, 2, 1))
    n = len(mono_w)
    flat = stretch.reshape(-1, n * n)
    flat = flat - left @ (left.T @ flat)

    edge = table(np.cos(angles), np.sin(angles), mono_w, 0, 0).mean(axis=0)
    centre = np.array([1.0 if m in ((2, 0), (0, 2)) else 0.0 for m in mono_w])
    return dict(stretch=flat.reshape(-1, n, n), bend=bend_rows.T @ bend_rows / 12,
                film=weight @ (wxx + wyy) @ change / 2,   # mean curvature
                edge=edge @ change, centre=centre @ change, bowl=bowl,
                area=weight @ table(x, y, mono_w, 0, 0) @ change)


def equilibrium(plate, load, steps=6):
    """Symmetric bowl under a load raised in steps; shape and full Hessian.

    Steps stay among symmetric shapes, so the iteration remains regular where
    the bowl becomes unstable; the returned Hessian covers all shapes of the basis.
    """
    a = np.zeros(len(load))
    bowl = plate['bowl']

    def derivatives(shape, fraction):
        jac = plate['stretch'] @ shape
        strain = jac @ shape / 2
        grad = plate['bend'] @ shape + jac.T @ strain - fraction * load
        hess = (plate['bend'] + jac.T @ jac
                + np.tensordot(strain, plate['stretch'], axes=(0, 0)))
        return grad, hess

    for fraction in np.linspace(1 / steps, 1, steps):
        for _ in range(60):
            grad, hess = derivatives(a, fraction)
            step = bowl @ np.linalg.solve(bowl.T @ hess @ bowl, bowl.T @ grad)
            a = a - step
            if np.linalg.norm(step) < 1e-10:
                break
        else:
            raise AssertionError("Newton iteration did not converge")
    grad, hess = derivatives(a, 1.0)
    assert np.linalg.norm(grad) < 1e-7     # stationary among all shapes as well
    return a, hess


def film_load(plate, phi):
    # scaled film force f R^2/(M h^3), acting at the surface z = h/2
    return phi * f_h * R**2 / (M * h**3) * plate['film']


def bow(plate, phi):
    return plate['edge'] @ equilibrium(plate, film_load(plate, phi))[0]


def lowest_eigenvalue(plate, phi):
    return np.linalg.eigvalsh(equilibrium(plate, film_load(plate, phi))[1])[0]


def two_layer(stress, thickness, modulus):
    """Curvature and interface substrate stress from force and moment balance."""
    z0, w0 = np.polynomial.legendre.leggauss(3)
    matrix, right = np.zeros((2, 2)), np.zeros(2)
    for low, high, mod, pre in ((-h / 2, h / 2, M, 0.0),
                                (h / 2, h / 2 + thickness, modulus, stress)):
        z = (low + high) / 2 + (high - low) / 2 * z0
        w = (high - low) / 2 * w0
        for k in (0, 1):
            matrix[k] += [np.sum(w * mod * z**k), -np.sum(w * mod * z**(k + 1))]
            right[k] -= np.sum(w * pre * z**k)
    strain, curvature = np.linalg.solve(matrix, right)
    return curvature, M * (strain - curvature * h / 2)


f_h = M * h**3 / (3 * R**2)
M_al = E_al / (1 - nu_al)

# ---------- linear theory against the two-layer balance ----------
thin = 1e-9
kappa_h, interface_stress = two_layer(f_h / thin, thin, M_al)
assert abs(kappa_h * R**2 / 2 / h - 1) < 1e-4
assert abs(interface_stress / (-4 * f_h / h) - 1) < 1e-4
f = film_stress * film_h
kappa_linear = 6 * f / (M * h**2)
film_effect = two_layer(film_stress, film_h, M_al)[0] / kappa_linear - 1
eta = film_h / h
assert abs(film_effect - eta * (1 - 4 * M_al / M)) < 5 * eta**2

# ---------- uniform-curvature formula, isotropic and cubic ----------
uniform_iso, uniform_cubic = build_plate(q_iso, 2), build_plate(q_cubic, 2)
for plate in (uniform_iso, uniform_cubic):
    for phi in (0.5, 1.0, 1.8):
        g = bow(plate, phi)
        assert abs(g * (1 + (1 - nu) * g**2 / 4) / phi - 1) < 1e-7
phi_split_formula = 4 / (1 + nu)**1.5
phi_split_uniform = brentq(lambda p: lowest_eigenvalue(uniform_iso, p),
                           1, 4.5, xtol=1e-5)
assert abs(phi_split_uniform / phi_split_formula - 1) < 1e-3

# ---------- free shape: first-order coefficients at small force ----------
iso, cubic = build_plate(q_iso, 8), build_plate(q_cubic, 8)
c_bow = (1 - nu) * (17 + 5 * nu) / 48
c_centre = (1 - nu) * (2 + nu) / 4
c_mean = (1 - nu) / 4
small = 0.1
shape = equilibrium(iso, film_load(iso, small))[0]
b_small = iso['edge'] @ shape
for name, coefficient in (('edge', c_bow), ('centre', c_centre), ('film', c_mean)):
    value = iso[name] @ shape / (1 if name == 'edge' else 2)
    assert abs((small / value - 1) / b_small**2 / coefficient - 1) < 0.02

# ---------- state at f_h ----------
b_iso = bow(iso, 1.0)
b_formula = brentq(lambda b: b * (1 + c_bow * b**2) - 1, 0, 1)
assert abs(b_formula / b_iso - 1) < 0.05      # next order in b is left out
shape_h, hess_h = equilibrium(cubic, film_load(cubic, 1.0))
b_cubic = cubic['edge'] @ shape_h
assert np.linalg.eigvalsh(hess_h)[0] > 0      # round bowl is stable at f_h
assert abs(b_cubic / b_iso - 1) < 0.05
assert abs(bow(build_plate(q_cubic, 6), 1.0) / b_cubic - 1) < 2e-3
phi_split = brentq(lambda p: lowest_eigenvalue(cubic, p), 1, 6, xtol=1e-4)

# ---------- force allowed for a given error of the linear bow ----------
limits = []
for error in (0.01, 0.05, 0.10):
    by_formula = np.sqrt(error / c_bow) * (1 + error)
    by_iso, by_cubic = (brentq(lambda p: p / bow(pl, p) - 1 - error, 0.02, 2,
                               xtol=1e-6) for pl in (iso, cubic))
    assert abs(by_formula / by_iso - 1) < (0.01 if error < 0.02 else 0.05)
    limits.append((error, by_formula * f_h, by_cubic * f_h))

# ---------- gravity on an edge ring ----------
weight_area = rho_si * const.g * h
scaled_weight = weight_area * R**4 / (M * h**4)
tiny = 1e-3
sag_test = iso['edge'] @ equilibrium(iso, tiny * (iso['edge'] - iso['area']))[0]
assert abs(sag_test / (tiny * 12 * (5 + nu) / 64) - 1) < 1e-4
ring = scaled_weight * (cubic['edge'] - cubic['area'])
sag = cubic['edge'] @ equilibrium(cubic, ring)[0] * h
sag_formula = 12 * (5 + nu) / 64 * scaled_weight * h

# ---------- aluminium example ----------
phi_al = f / f_h
bow_linear = kappa_linear * R**2 / 2
bow_al = bow(cubic, phi_al) * h
bow_al_iso = bow(iso, phi_al) * h
bow_al_formula = brentq(lambda b: b * (1 + c_bow * b**2) - phi_al, 0, 1) * h
bow_gravity = cubic['edge'] @ equilibrium(
    cubic, film_load(cubic, phi_al) + ring)[0] * h
thermal_force = M_al * (alpha_al - alpha_si) * delta_T * film_h
to_ev = const.angstrom**2 / const.e           # N/m to eV per square angstrom


def show(label, value, digits, unit):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Wafer diameter", 2 * R * 1e3, 0, "mm")
show("Wafer thickness h", h * 1e6, 0, "um")
print(f"Si C11, C12, C44 (rough): {C11/1e9:.0f}, {C12/1e9:.0f}, {C44/1e9:.0f} GPa")
show("Biaxial modulus M of Si(001)", M / 1e9, 1, "GPa")
show("Smallest in-plane Young modulus", 1e-9 / inverse_young.max(), 1, "GPa")
show("Largest in-plane Young modulus", 1e-9 / inverse_young.min(), 1, "GPa")
show("Harmonic mean Young modulus E", E_mean / 1e9, 1, "GPa")
show("Effective nu = 1 - E/M", nu, 4, "(no unit)")
show("Linear curvature at bow = h", 2 * h / R**2, 5, "1/m")
show("Linear radius of curvature at bow = h", R**2 / (2 * h), 2, "m")
show("Force f_h for linear bow = h", f_h, 1, "N/m")
show("Force f_h converted", f_h * to_ev, 2, "eV/A^2")
show("Coefficient c for bow", c_bow, 4, "(no unit)")
show("Coefficient for centre curvature", c_centre, 4, "(no unit)")
show("Coefficient for mean curvature", c_mean, 4, "(no unit)")
show("Bow/h at f_h, cubic formula in b", b_formula, 4, "(no unit)")
show("Bow/h at f_h, isotropic numerical", b_iso, 4, "(no unit)")
show("Bow/h at f_h, cubic-crystal numerical", b_cubic, 4, "(no unit)")
show("Linear bow too large at f_h by", 100 * (1 / b_cubic - 1), 1, "%")
show("Centre curvature/linear at f_h", cubic['centre'] @ shape_h / 2, 4, "(no unit)")
show("Mean curvature/linear at f_h", cubic['film'] @ shape_h / 2, 4, "(no unit)")
for error, formula_force, numerical_force in limits:
    print(f"Force for {100*error:.0f} % bow error: formula {formula_force:.0f}, "
          f"numerical {numerical_force:.0f} N/m")
show("1 % force (numerical) converted", limits[0][2] * to_ev, 2, "eV/A^2")
show("Bowl instability f/f_h, isotropic formula", phi_split_formula, 3, "(no unit)")
show("Same, numerical uniform curvature", phi_split_uniform, 3, "(no unit)")
show("Same, cubic crystal and free shape", phi_split, 3, "(no unit)")
show("Instability force, cubic crystal", phi_split * f_h, 0, "N/m")
show("Linear edge slope at f_h", 2 * h / R, 5, "rad")
show("Substrate interface stress at f_h, linear theory", interface_stress / 1e6, 2, "MPa")
show("Al film thickness", film_h * 1e6, 1, "um")
show("Al film stress (rough)", film_stress / 1e6, 0, "MPa")
show("Al film force", f, 0, "N/m")
show("Al linear bow", bow_linear * 1e6, 1, "um")
show("Al bow, cubic formula in b", bow_al_formula * 1e6, 1, "um")
show("Al bow, isotropic numerical", bow_al_iso * 1e6, 1, "um")
show("Al bow, cubic-crystal numerical", bow_al * 1e6, 1, "um")
show("Al linear bow too large by", 100 * (bow_linear / bow_al - 1), 2, "%")
show("Al stress read by linear theory", film_stress * bow_al / bow_linear / 1e6,
     1, "MPa")
show("Al biaxial modulus (rough)", M_al / 1e9, 1, "GPa")
show("Film thickness effect on curvature, unrelaxed mismatch stress", 100 * film_effect, 2, "%")
show("Wafer weight per area", weight_area, 2, "N/m^2")
show("Gravity sag on edge ring, linear isotropic", sag_formula * 1e6, 1, "um")
show("Gravity sag on edge ring, numerical", sag * 1e6, 1, "um")
show("Al bow with gravity, film side up", bow_gravity * 1e6, 1, "um")
print(f"Expansion Al, Si (rough): {alpha_al*1e6:.1f}, {alpha_si*1e6:.1f} 1e-6/K")
show("Temperature change considered", delta_T, 0, "K")
show("Film force change from it", thermal_force, 1, "N/m")
show("Al flow stress (rough)", flow_stress_al / 1e6, 0, "MPa")
show("Largest force of this Al film", flow_stress_al * film_h, 0, "N/m")
show("Al stress needed to reach f_h", f_h / film_h / 1e6, 0, "MPa")
print("finished without a failed check")
```

Printed output:

```
Wafer diameter: 300 mm
Wafer thickness h: 775 um
Si C11, C12, C44 (rough): 166, 64, 80 GPa
Biaxial modulus M of Si(001): 180.7 GPa
Smallest in-plane Young modulus: 130.4 GPa
Largest in-plane Young modulus: 169.7 GPa
Harmonic mean Young modulus E: 147.5 GPa
Effective nu = 1 - E/M: 0.1837 (no unit)
Linear curvature at bow = h: 0.06889 1/m
Linear radius of curvature at bow = h: 14.52 m
Force f_h for linear bow = h: 1245.8 N/m
Force f_h converted: 77.76 eV/A^2
Coefficient c for bow: 0.3047 (no unit)
Coefficient for centre curvature: 0.4456 (no unit)
Coefficient for mean curvature: 0.2041 (no unit)
Bow/h at f_h, cubic formula in b: 0.8274 (no unit)
Bow/h at f_h, isotropic numerical: 0.8279 (no unit)
Bow/h at f_h, cubic-crystal numerical: 0.8279 (no unit)
Linear bow too large at f_h by: 20.8 %
Centre curvature/linear at f_h: 0.7545 (no unit)
Mean curvature/linear at f_h: 0.8832 (no unit)
Force for 1 % bow error: formula 228, numerical 228 N/m
Force for 5 % bow error: formula 530, numerical 530 N/m
Force for 10 % bow error: formula 785, numerical 786 N/m
1 % force (numerical) converted: 14.23 eV/A^2
Bowl instability f/f_h, isotropic formula: 3.106 (no unit)
Same, numerical uniform curvature: 3.106 (no unit)
Same, cubic crystal and free shape: 2.687 (no unit)
Instability force, cubic crystal: 3348 N/m
Linear edge slope at f_h: 0.01033 rad
Substrate interface stress at f_h, linear theory: -6.43 MPa
Al film thickness: 4.0 um
Al film stress (rough): 150 MPa
Al film force: 600 N/m
Al linear bow: 373.3 um
Al bow, cubic formula in b: 351.3 um
Al bow, isotropic numerical: 351.3 um
Al bow, cubic-crystal numerical: 351.3 um
Al linear bow too large by: 6.25 %
Al stress read by linear theory: 141.2 MPa
Al biaxial modulus (rough): 107.7 GPa
Film thickness effect on curvature, unrelaxed mismatch stress: -0.72 %
Wafer weight per area: 17.71 N/m^2
Gravity sag on edge ring, linear isotropic: 103.6 um
Gravity sag on edge ring, numerical: 103.0 um
Al bow with gravity, film side up: 434.9 um
Expansion Al, Si (rough): 23.0, 2.6 1e-6/K
Temperature change considered: 10 K
Film force change from it: 87.9 N/m
Al flow stress (rough): 200 MPa
Largest force of this Al film: 800 N/m
Al stress needed to reach f_h: 311 MPa
finished without a failed check
```
